# The Matthews-Blakeslee superlattice prefactor and the uncapped film

**Q:** I want to grow 30 nm of dilute InGaAs on GaAs, uncapped, with a misfit of about 1 %. I took the original Matthews-Blakeslee superlattice condition,

\[
h=\frac{b\,(1-\nu\cos^2\alpha)}{2\pi f(1+\nu)\cos\lambda}\left[\ln\frac hb+1\right],
\]

and found a critical thickness of about 53 nm. My film is thinner, so misfit dislocations should not pay. The formula contains the misfit, the Burgers vector and the layer thickness. Why should it matter that the layer was once part of a superlattice?

**A:** Because two other quantities were eliminated before the formula reached that form: the strain in the layer, and the number of dislocation lines left behind when it relaxes. Let us put them back.

Here \(f\) is the magnitude of the misfit between the unstrained in-plane lattice parameters of the two materials, and \(\varepsilon\) is the elastic strain actually present in a layer. They need not be equal. Take \(x\) in the interface, normal to the dislocation line, \(y\) along growth and \(z\) along the line. The Burgers vector has length \(b\), makes angle \(\alpha\) with the line and has \(x\) component \(b\cos\lambda\). I assume isotropic elasticity with shear modulus \(G\) and Poisson ratio \(\nu\), the same in both materials.

The layer is free to expand along \(y\), so \(\sigma_{yy}=0\), and \(\sigma_{xx}=\sigma_{zz}=\sigma\). Hooke's law with Young's modulus \(E=2G(1+\nu)\) gives \(\varepsilon=(\sigma-\nu\sigma)/E\), hence

\[
\sigma=M\varepsilon,\qquad M=\frac{2G(1+\nu)}{1-\nu}.
\]

The energy density is \(\tfrac12(\sigma\varepsilon+\sigma\varepsilon)=M\varepsilon^2\).

Now let a threading dislocation, which crosses the layer from bottom to top, glide sideways. Its glide plane is tilted by \(\phi\) from the interface and has normal \((\sin\phi,-\cos\phi,0)\). The traction on it is \((\sigma\sin\phi,0,0)\), whose product with the Burgers vector is \(\sigma\sin\phi\,b\cos\lambda\). Unit advance sweeps an area \(h/\sin\phi\). The tilt cancels, and the work gained per unit advance, which is the driving force, has magnitude

\[
F_{\rm drive}=M|\varepsilon|\,h\,b\cos\lambda .
\]

The strain here is \(\varepsilon\), not automatically \(f\).

**Q:** For my film they are the same, since the wafer does not deform. What is the strain in the superlattice?

**A:** Let layers A and B, with thicknesses \(h_A,h_B\) and moduli \(M_A,M_B\), share one in-plane lattice parameter that is free to adjust. If A is the larger material, write \(\varepsilon_B=qf\) and \(\varepsilon_A=(q-1)f\). The energy per area of one period is

\[
U=f^2\left[M_Ah_A(q-1)^2+M_Bh_Bq^2\right].
\]

Setting \(dU/dq=0\) gives \(M_Ah_A(q-1)+M_Bh_Bq=0\), so

\[
q=\frac{M_Ah_A}{M_Ah_A+M_Bh_B},\qquad
|\varepsilon_A|=(1-q)f=\frac{M_Bh_B}{M_Ah_A+M_Bh_B}\,f .
\]

Equal layers have \(|\varepsilon_A|=|\varepsilon_B|=f/2\). If B is a very thick substrate, \(|\varepsilon_A|\to f\), which is your film. The derivation keeps the layers flat. The superlattice value therefore applies to a free-standing stack of many periods, where bending changes the strains little (for equal layers the outer ones depart from \(f/2\) by over 20 % for 5 periods, about 7 % for 20 and about 1 % for 100), or to a stack on a buffer matched to its mean lattice parameter.

**Q:** That explains a factor of two. But the dislocation is the same dislocation in both cases, so its line energy should be the same.

**A:** The leading, logarithmic part of the energy per line is the same. The number of lines differs. In your film the threading segment ends at the free surface, so its motion leaves one line, at the lower interface. In a layer with material above and below, a segment moving within that layer leaves a line at each interface, and the two have opposite sign.

To compare the costs, begin with one straight dislocation in an infinite body. Split its Burgers vector into an edge part \(b_e=b\sin\alpha\) and a screw part \(b_s=b\cos\alpha\). On its glide plane at distance \(r\), the shear stresses acting on these parts are \(Gb_e/[2\pi(1-\nu)r]\) and \(Gb_s/(2\pi r)\). The elastic energy per length between radii \(r_0\) and \(R\) is half the work done in displacing the faces of a cut by \(b\):

\[
\frac12\int_{r_0}^{R}\!\left[\frac{Gb_e^2}{2\pi(1-\nu)r}+\frac{Gb_s^2}{2\pi r}\right]dr=\kappa\ln\frac{R}{r_0}.
\]

The work terms on the inner and outer cylinders cancel: traction times circumference is the same on both, and their displacements differ by at most a rigid translation, which does no work because the net force is zero. Since \(b_e^2+(1-\nu)b_s^2=b^2(1-\nu\cos^2\alpha)\),

\[
\kappa=\frac{Gb^2(1-\nu\cos^2\alpha)}{4\pi(1-\nu)} .
\]

Now put the line at depth \(h\) below a free surface. The surface makes the far field decay fast enough for the total energy \(W\) to be finite without an outer cutoff. For fixed \(G\), \(\nu\) and \(b\), \(W\) can depend on the remaining lengths through \(h/r_0\) alone. Shrinking a small core radius from \(r_0\) to \(r_0-dr_0\) adds a thin ring in which the field is that of the infinite body, so it adds \(\kappa\,dr_0/r_0\). Therefore, for \(r_0\ll h\),

\[
W_{\rm surface}=\kappa\ln\frac h{r_0}+\text{constant}.
\]

For two opposite lines a layer thickness apart, the far fields cancel and the same argument applies, but there are now two cores to shrink:

\[
W_{\rm pair}=2\kappa\ln\frac h{r_0}+\text{constant}.
\]

The tilt of the glide plane makes the separation \(h/\sin\phi\) rather than \(h\), which changes the constant and not the coefficient.

**Q:** And the "+1" in the bracket?

**A:** It is a model for those constants and for the core, which linear elasticity cannot describe. I use \(\kappa[\ln(h/b)+1]\) per line in every structure. The factor of two between the logarithmic terms is derived. Giving each line the same constant is a convention. Below I size the effect of the constant for the uncapped film; the thicknesses for buried and superlattice layers carry a further uncertainty, because a line under a surface and a line in a pair do not have the same constant. For the 60° dislocation used below, isotropic elasticity with equal cores makes the constant about 0.35 smaller for a line in a pair. Lowering the pair constant by that amount reduces the buried and superlattice thicknesses found below by about 9 % and 7 %.

With \(n\) lines left behind, the segment is in balance when

\[
M|\varepsilon|\,h\,b\cos\lambda=n\kappa\left[\ln\frac hb+1\right].
\]

Solve for the \(h\) on the left and insert \(M\) and \(\kappa\). The factors \(G\) and \(1-\nu\) cancel, and \(4\pi\times2=8\pi\):

\[
h=\frac{n}{|\varepsilon|}\,\frac{b(1-\nu\cos^2\alpha)}{8\pi(1+\nu)\cos\lambda}\left[\ln\frac hb+1\right].
\]

To express this in terms of \(f\), define

\[
P=\frac{b(1-\nu\cos^2\alpha)}{8\pi f(1+\nu)\cos\lambda},\qquad N=\frac{nf}{|\varepsilon|},\qquad
h=NP\left[\ln\frac hb+1\right].
\]

The cases are:

- Uncapped film on a thick substrate: \(n=1\), \(|\varepsilon|=f\), so \(N=1\).
- Single layer under a cap of substrate material so thick that the layer relaxes by a pair of lines: \(n=2\), \(|\varepsilon|=f\), so \(N=2\).
- Inner layer of an equal-layer superlattice at its mean lattice parameter, relaxing by a pair of lines: \(n=2\), \(|\varepsilon|=f/2\), so \(N=4\).

Your expression has \(4P\), with \(2\pi\) in the denominator. It describes the third case. Your film needs \(8\pi\). Even in that superlattice the top layer is an exception: it has a free surface above it and leaves only one line, so \(n=1\), \(|\varepsilon|=f/2\) and \(N=2\).

**Q:** I suspect double counting. Strain sharing lowers the energy, and pairing raises the cost, but perhaps both describe the same thing.

**A:** Count the total energy instead of following a segment. Let each interface that acquires misfit lines carry two crossed arrays, each with \(\rho\) lines per unit length, so that the misfit is reduced to \(f-\rho b\cos\lambda\) in both in-plane directions. Write \(\Lambda=\ln(h/b)+1\). For the uncapped film the energy per area is

\[
U_{\rm film}=Mh(f-\rho b\cos\lambda)^2+2\rho\kappa\Lambda .
\]

In one superlattice period, two layers each carry half the remaining misfit. Their elastic energy is \(2Mh[(f-\rho b\cos\lambda)/2]^2\), and lines lie at both interfaces of the relaxing layer:

\[
U_{\rm SL}=\tfrac12Mh(f-\rho b\cos\lambda)^2+4\rho\kappa\Lambda .
\]

Interactions between separate lines are omitted, which is adequate for the first few, far apart. Differentiating at \(\rho=0\),

\[
\frac{dU_{\rm film}}{d\rho}=-2Mhfb\cos\lambda+2\kappa\Lambda,\qquad
\frac{dU_{\rm SL}}{d\rho}=-Mhfb\cos\lambda+4\kappa\Lambda .
\]

The zeros are at \(h=\kappa\Lambda/(Mfb\cos\lambda)\) and \(h=4\kappa\Lambda/(Mfb\cos\lambda)\). The elastic gain has halved and the line cost has doubled. These are separate terms in the energy, so nothing is counted twice.

Double counting would occur if you inserted the actual layer strain \(f/2\) in place of \(f\) and still kept \(N=4\). With the layer strain in the denominator, the superlattice factor is \(n=2\).

**Q:** Then I divide 53 nm by four and get 13 nm.

**A:** No, because \(h\) also stands inside the logarithm. Set \(u=h/(NP)\), which is the value of the bracket at the critical thickness. Then \(u=\ln(NPu/b)+1\), or

\[
u-\ln u=1+\ln\frac{NP}{b}.
\]

For \(NP>b\) there is one root with \(u>1\), and it is the critical one: above it the driving force exceeds the line tension. The other root has \(h<b\), where a continuum dislocation has no meaning. For \(u>1\) the left side increases with \(u\), so a larger \(N\) gives a larger \(u\). Hence

\[
\frac{h_{\rm SL}}{h_{\rm film}}=4\,\frac{u_{\rm SL}}{u_{\rm film}}>4 .
\]

For your film take the rough values \(f=0.010\), \(b=0.40\) nm and \(\nu=0.31\), with 60° dislocations, for which \(\cos\alpha=\cos\lambda=0.5\). Then

\[
P=\frac{0.40\times(1-0.31\times0.25)}{8\pi\times0.010\times1.31\times0.5}\ {\rm nm}=2.242\ {\rm nm}.
\]

Solving the equation for \(u\) numerically, through the Lambert function, gives:

- Uncapped film: \(h=2.242\times4.145=9.3\) nm.
- Buried layer: \(h=4.483\times5.033=23\) nm.
- Inner superlattice layer, relaxing by a pair: \(h=8.966\times5.882=53\) nm.

The ratio of the last to the first is \(4\times5.882/4.145=5.7\).

The 53 nm is not the limit of a whole superlattice. Its top layer, with \(N=2\), reaches balance at 23 nm. Deeper down, a segment that crosses an odd number of layers up to the surface feels the net force of one layer and leaves one line at depth \(d\), so \(h=2P[\ln(d/b)+1]\). Setting \(h=53\) nm gives \(d\approx19\) µm, and in this simple model only below that depth is the pair the easier way. The depth is very sensitive to the constant in the bracket: with 0 or 2 in place of 1, and \(h\) recalculated, it is about 4 or 74 µm.

**Q:** So is there any sense in which the error is just four?

**A:** Two. Hold the thickness fixed and ask how much misfit is permitted. The logarithm is then the same in both formulas, and \(P\) is proportional to \(1/f\), so the permitted misfits differ by a factor of exactly four within this model. At 30 nm, \(\ln(30/0.40)+1=5.317\), and the correct limit is

\[
f_{\max}=0.010\times\frac{2.242\times5.317}{30}=0.0040,
\]

or 0.40 %. The superlattice formula would permit 1.59 %. Your 1 % lies between them, which is why the two formulas give opposite verdicts.

The other is the force balance. For an uncapped film,

\[
\frac{F_{\rm drive}}{F_{\rm line}}=\frac{h}{P[\ln(h/b)+1]} .
\]

At the thickness given by the superlattice formula, \(h=4P[\ln(h/b)+1]\), so the ratio is four where you expected balance. At 30 nm it is \(30/(2.242\times5.317)=2.5\). Existing threading dislocations are already driven to extend misfit lines.

**Q:** Suppose I do grow a superlattice, but directly on GaAs, with GaAs as one of its two materials. May I use the original formula then?

**A:** Not if the stack is still coherent with the GaAs wafer. The wafer fixes the common lattice parameter, so the GaAs layers are unstrained and each alloy layer carries the full \(f\). There is no sharing. An alloy layer relaxing between its neighbours still leaves two lines, so \(N=2\) and the limit for this way of relaxing is 23 nm.

There is also a second way to relax: a segment can thread the entire stack and leave one line at its base. Let the uncapped stack begin with an alloy layer, end with GaAs, and have total thickness \(H\) and equal layers. Half of it is strained, so the driving force is \(Mf(H/2)b\cos\lambda\), and balance with one line requires

\[
H=2P\left[\ln\frac Hb+1\right].
\]

This is the buried-layer equation with \(H\) in place of \(h\), so the whole stack reaches its limit at about 23 nm. Many thin layers can each satisfy their own limit while the stack exceeds this one.

The sharing formula also covers unequal layers in a free stack. For an inner layer A that relaxes by a pair, with equal moduli,

\[
N_A=\frac{2(h_A+h_B)}{h_B}.
\]

This is 4 for \(h_B=h_A\) and falls to 2 as B becomes much thicker than A. The factor four therefore belongs to equal layers, not to every superlattice.

**Q:** How far can I trust 9.3 nm? My crystal is cubic, not isotropic, and the "+1" looked arbitrary.

**A:** Only as a rough estimate. To see how rough, I change one thing at a time for the uncapped film, with \(f\) and \(b\) fixed.

Cubic elasticity matters. In the isotropic formula \(G\) cancels between driving force and line energy. In a cubic crystal the cancellation fails: the biaxial modulus of a (001) film, \(C_{11}+C_{12}-2C_{12}^2/C_{11}\), does not contain \(C_{44}\), while the line energy does. With rough GaAs-like constants \(C_{11}=119\), \(C_{12}=54\) and \(C_{44}=59\) GPa, the biaxial modulus is 124 GPa, against 125 GPa for the isotropic model with \(G=33\) GPa. Numerical evaluation of the angular integral of anisotropic dislocation theory gives \(\kappa=4.56\) eV/nm, against 3.51 eV/nm. The critical thickness rises to about 13 nm.

The core constant matters nearly as much. Replacing the "+1" by 0 or by 2 gives 6 or 12 nm. These are trial values that show the sensitivity, not bounds.

Glide can also create a surface step. Its height is the \(y\) component of the Burgers vector, \(b/\sqrt2=0.28\) nm. With a rough surface energy of 1 J/m², it costs 1.77 eV/nm and adds \(1.77/3.51=0.50\) to the bracket, which gives about 11 nm. Removing an existing step would act in the opposite direction.

Applying the three upward changes together, cubic elasticity, a constant of 2 and the step cost, gives 18 nm. That is nearly twice the simple value and still below 30 nm, so for these inputs the verdict on your film stands.

**Q:** What about the wafer and the growth temperature?

**A:** Their effects on the balance are small here. A rough difference in thermal expansion of \(2\times10^{-7}\) K\(^{-1}\) over 500 K gives a strain of \(10^{-4}\), or 1 % of \(f\). For a wafer of thickness \(D=350\) µm with about the same modulus, the film force stretches and bends the wafer. The relative strain change is about \(4h/D\), one part from stretching and three from bending, or \(10^{-4}\) at the critical thickness. A larger correction is that the alloy film has a biaxial modulus roughly 5 % below that of GaAs. With the line energy held fixed, this raises 9.3 nm to about 9.9 nm and 18 nm to about 19 nm. In a superlattice, making one layer 5 % softer changes its share of the misfit from one half to \(1/(1+0.95)=0.51\).

**Q:** Yet if I grow 30 nm and find it coherent, would that not favour the superlattice formula?

**A:** It would show that the film had not reached equilibrium. The calculation assumes that threading dislocations are present and can move without friction. A real film may contain few of them, new ones must be nucleated, and glide is thermally activated. With a rough glide barrier \(Q=1\) eV, and stress and all other factors held fixed, cooling from 800 K to 300 K changes the glide rate by

\[
\exp\left[-\frac Q{k_B}\left(\frac1{300\ {\rm K}}-\frac1{800\ {\rm K}}\right)\right]\approx3\times10^{-11}.
\]

A film that has not relaxed during growth can therefore remain strained after cooling, even though relaxation would lower its energy.

For the real case, a misfit of 1 % corresponds very roughly to 14 % indium on GaAs, and the elastic constants and temperatures above are typical in size. Equilibrium is an assumption that such a device layer need not satisfy. How far this moves the usable thickness depends on dislocation sources, growth time and temperature, so the present model cannot supply that number. A larger prefactor may happen to lie nearer a metastable thickness, but it contains none of these quantities and would not follow them when the growth conditions change.

**Q:** Then for my uncapped film I should use \(8\pi\), treat 9 nm as a rough equilibrium estimate that may be too low by a factor of about two, and regard 30 nm as metastable if it stays coherent.

**A:** Yes, keeping in mind that the estimate can also be too high: a constant of 0 gave 6 nm. If you later add a GaAs cap of thickness \(t\), two ways to relax compete. A segment moving within the layer leaves two lines, which gives \(4\pi\) and 23 nm. A segment that crosses both layer and cap leaves only one line, at the lower interface. The cap is unstrained and adds no driving force, but the line now lies at depth \(h+t\), so balance requires

\[
h=P\left[\ln\frac{h+t}{b}+1\right].
\]

The smaller of the two thicknesses is the limit. For \(t=100\) nm the single line gives about 15 nm, or about 20 nm with the cubic line energy and modulus, so your 30 nm layer would still be metastable. In the simple model the pair becomes the easier way only when the cap is thicker than about 3 µm. This crossover is very sensitive to the inputs: it is about 0.7 or 14 µm with 0 or 2 in place of the "+1", and about 7 µm with cubic elasticity. All of these are far thicker than a 100 nm cap. Do not use \(4\pi\) merely because a layer has a cap.
